# Counting the equivalent orientations of a layer on a crystal surface: a program that tests the result

```python
# Result under test: the number N of symmetry-equivalent orientations of a
# layer on a surface is N = |S| / |S intersect L|.
# S: 2D point group of the surface; L: 2D point group of the layer as it lies.
# twist: angle (degrees) from the surface x axis to a zigzag row of the layer.
# Aligned graphene (6mm) on a fourfold surface (4mm) must give N = 2.
# The energy model is a rigid flake whose edge atoms feel a periodic potential.
from math import gcd
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

A_LAYER = 0.246       # nm, rough graphene lattice constant
A_SURFACE = 0.256     # nm, rough Cu(100) surface lattice constant
U_EDGE = 0.3          # eV per edge atom, chosen model amplitude
TEMPERATURE = 1300.0  # K
EXPANSION = 1.8e-5    # 1/K, rough linear expansion of copper
HEATING = 1000.0      # K, rough rise above room temperature
ANISOTROPY = 0.10     # chosen relative change of one amplitude by steps
SECOND = 0.20         # chosen relative size of the second harmonic


def rotation(degrees):
    a = np.radians(degrees)
    return np.array([[np.cos(a), -np.sin(a)], [np.sin(a), np.cos(a)]])


def mirror(degrees):
    a = 2 * np.radians(degrees)
    return np.array([[np.cos(a), np.sin(a)], [np.sin(a), -np.cos(a)]])


def point_group(n, mirror_angle=0.0):
    return ([rotation(360 * j / n) for j in range(n)]
            + [mirror(mirror_angle + 180 * j / n) for j in range(n)])


def shared_order(n, m, twist):
    # the layer always has a mirror along an armchair line, 30 deg from zigzag
    surface, layer = point_group(n), point_group(m, 30 + twist)
    return sum(any(np.allclose(g, h, atol=1e-9) for h in layer)
               for g in surface)


def count_formula(n, m, twist):
    order, shared = len(point_group(n)), shared_order(n, m, twist)
    assert order % shared == 0
    return order // shared


def make_flake(cutoff):
    # honeycomb patch centred on a ring; cutoff in units of the bond length
    bond = A_LAYER / np.sqrt(3)
    points, labels = [], []
    for i in range(-8, 9):
        for j in range(-8, 9):
            cell = np.array([i + j / 2, j * np.sqrt(3) / 2]) * A_LAYER
            for label in (1, -1):
                p = cell + np.array([0, label * bond])
                if np.linalg.norm(p) < cutoff * bond:
                    points.append(p)
                    labels.append(label)
    points, labels = np.array(points), np.array(labels)
    dist = np.linalg.norm(points[:, None] - points[None], axis=2)
    neighbours = np.sum((dist > 0.1 * bond) & (dist < 1.1 * bond), axis=1)
    return points, labels, points[neighbours < 3]


def same_layer(p, q, labels):
    dist = np.linalg.norm(p[:, None] - q[None], axis=2)
    match = (dist < 1e-7) & (labels[:, None] == labels[None])
    return bool(np.all(match.any(axis=1)))


def count_by_atoms(n, points, labels, twist):
    start = points @ rotation(twist).T
    distinct = []
    for g in point_group(n):
        image = start @ g.T
        if not any(same_layer(image, old, labels) for old in distinct):
            distinct.append(image)
    return len(distinct)


points, labels, edge = make_flake(2.7)
points_big, labels_big, edge_big = make_flake(4.5)
assert len(points) == 24 and len(edge) == 12
assert len(points_big) == 54 and len(edge_big) == 18

# Orbit counted from atom sets against group orders and the gcd rule.
table = {}
for n in (2, 3, 4, 6):
    for m, marks in ((6, np.zeros(len(points))), (3, labels)):
        for twist in (30.0, 37.0):
            found = count_by_atoms(n, points, marks, twist)
            assert found == count_formula(n, m, twist)
            factor = 1 if twist == 30.0 else 2
            assert found == factor * n // gcd(n, m)
            table[n, m, twist] = found
plain = np.zeros(len(points))
for twist in (0.0, 15.0, 7.0):
    assert (count_by_atoms(4, points, plain, twist)
            == count_formula(4, 6, twist))

# Diamond (001): rows of back bonds on two successive terraces.
bonds = np.array([[1, 1, 1], [-1, -1, 1], [-1, 1, -1], [1, -1, -1]])
row_angles = []
for sign in (1, -1):
    down = np.array([b for b in sign * bonds if b[2] < 0])
    assert len(down) == 2

    def keeps(g):
        image = down[:, :2] @ g.T
        return all(any(np.allclose(v, w) for w in down[:, :2])
                   for v in image)
    kept = sum(keeps(g) for g in point_group(4))
    assert kept == 4 and not keeps(rotation(90))
    row_angles.append(np.degrees(np.arctan2(down[0, 1], down[0, 0])) % 180)
terrace_turn = abs(row_angles[0] - row_angles[1])
assert abs(terrace_turn - 90) < 1e-9

# Energies by direct atom sums on a grid of twists and translations.
angles = np.arange(0, 60, 0.5)
GRID = 24
shift = 2 * np.pi * np.arange(GRID) / GRID


def energy_map(atoms, a=A_SURFACE, ux=U_EDGE, uy=U_EDGE, u11=0.0):
    result = np.empty((len(angles), GRID, GRID))
    for i, angle in enumerate(angles):
        xy = 2 * np.pi / a * (atoms @ rotation(angle).T)
        cx = np.cos(xy[:, 0, None] + shift)[:, :, None]
        cy = np.cos(xy[:, 1, None] + shift)[:, None, :]
        result[i] = -(ux * cx + uy * cy + u11 * cx * cy).sum(axis=0)
    return result


def equal_angles(energy, value):
    return angles[np.abs(energy - value) < 1e-9]


def preferred(energy, n):
    best = equal_angles(energy, energy.min())
    assert len(best) == count_formula(n, 6, best[0])
    return best


def show(values):
    return ", ".join(f"{v:.1f}" for v in values)


full = energy_map(edge)
energy = full.min(axis=(1, 2))
stepped = energy_map(edge, ux=U_EDGE * (1 + ANISOTROPY))
energy_step = stepped.min(axis=(1, 2))
level_sets = {}
for twist in (0.0, 15.0, 7.0):
    index = int(round(twist / 0.5))
    level_sets[twist] = equal_angles(energy, energy[index])
    assert len(level_sets[twist]) == count_formula(4, 6, twist)
    step_set = equal_angles(energy_step, energy_step[index])
    assert len(step_set) == count_formula(2, 6, twist)
best = preferred(energy, 4)
best_step = preferred(energy_step, 2)
assert np.allclose(best, [0, 30])

# Thermal weights, averaged over all translations.
kt = k_boltzmann * TEMPERATURE / e_charge


def weights(emap):
    w = np.exp(-(emap - emap.min()) / kt).mean(axis=(1, 2))
    return w / w.sum()


def share_near_zero(w):
    c = np.cos(np.radians(6 * angles))
    return float(np.sum(w * np.where(np.abs(c) < 1e-9, 0.5, c > 0)))


w_flat, w_step = weights(full), weights(stepped)
p_flat, p_step = share_near_zero(w_flat), share_near_zero(w_step)
assert abs(p_flat - 0.5) < 1e-10
assert abs(p_step - 0.5) > 1e-3
offset = np.minimum(angles % 30, 30 - angles % 30)
window = np.where(offset == 5, 0.5, offset < 5)
near = float(np.sum(w_flat * window))
near_random = float(window.mean())
assert near > near_random

a_hot = A_SURFACE * (1 + EXPANSION * HEATING)
energy_hot = energy_map(edge, a=a_hot).min(axis=(1, 2))
best_hot = preferred(energy_hot, 4)
best_plus = preferred(
    energy_map(edge, u11=SECOND * U_EDGE).min(axis=(1, 2)), 4)
best_minus = preferred(
    energy_map(edge, u11=-SECOND * U_EDGE).min(axis=(1, 2)), 4)
energy_big = energy_map(edge_big).min(axis=(1, 2))
best_big = preferred(energy_big, 4)

print("Group orders: surface 4mm, graphene 6mm:",
      len(point_group(4)), len(point_group(6)))
for twist in (0.0, 15.0, 7.0):
    print(f"Twist {twist:.0f} deg: shared order, N =",
          shared_order(4, 6, twist), count_formula(4, 6, twist))
    print("  equal-energy angles (deg):", show(level_sets[twist]))
print("N by surface fold n: graphene aligned, graphene generic,")
print("  two-species layer aligned, two-species layer generic")
for n in (2, 3, 4, 6):
    print(f"  n = {n}:", table[n, 6, 30.0], table[n, 6, 37.0],
          table[n, 3, 30.0], table[n, 3, 37.0])
print(f"Diamond (001) turn between terraces: {terrace_turn:.0f} deg")
print(f"Graphene lattice constant: {A_LAYER:.3f} nm")
print(f"Cu(100) surface lattice constant: {A_SURFACE:.3f} nm")
print("Small nucleus: atoms, edge atoms:", len(points), len(edge))
print(f"Edge potential amplitude U: {U_EDGE:.2f} eV")
print(f"Temperature: {TEMPERATURE:.0f} K; kT: {kt:.4f} eV")
print("Preferred angles (deg):", show(best))
print(f"Energy at 0 deg: {energy[0]:.3f} eV")
print(f"Energy at 15 deg: {energy[30]:.3f} eV")
span = energy.max() - energy.min()
print(f"Orientational energy range: {span:.3f} eV")
print(f"Energy range over kT: {span / kt:.2f}")
print(f"Thermal share (grid sum) within 5 deg of 0 or 30 deg: {near:.3f}")
print(f"Same share for random angles: {near_random:.3f}")
print(f"Share of the 0 deg family, flat surface: {p_flat:.3f}")
print(f"Chance that neighbours disagree: {2*p_flat*(1-p_flat):.3f}")
print(f"Step anisotropy of U along x: {100 * ANISOTROPY:.0f} %")
print("  preferred angle with steps (deg):", show(best_step))
split = energy_step[60] - energy_step[0]
print(f"  E(30 deg) - E(0 deg): {split:.4f} eV")
print(f"  share of the 0 deg family: {p_step:.3f}")
print(f"  chance that neighbours disagree: {2*p_step*(1-p_step):.3f}")
print(f"Hot Cu(100) lattice constant: {a_hot:.4f} nm")
print("  preferred angles (deg):", show(best_hot))
print(f"  energy range: {energy_hot.max()-energy_hot.min():.3f} eV")
print(f"Second harmonic, relative size: {SECOND:.2f}")
print("  positive sign, preferred angles (deg):", show(best_plus))
print("  negative sign, preferred angles (deg):", show(best_minus))
print("Large nucleus: atoms, edge atoms:", len(points_big), len(edge_big))
print("  preferred angles (deg):", show(best_big))
print(f"  range on angle grid: {energy_big.max()-energy_big.min():.3f} eV")
print("PASS")
```

Printed output:

```
Group orders: surface 4mm, graphene 6mm: 8 12
Twist 0 deg: shared order, N = 4 2
  equal-energy angles (deg): 0.0, 30.0
Twist 15 deg: shared order, N = 4 2
  equal-energy angles (deg): 15.0, 45.0
Twist 7 deg: shared order, N = 2 4
  equal-energy angles (deg): 7.0, 23.0, 37.0, 53.0
N by surface fold n: graphene aligned, graphene generic,
  two-species layer aligned, two-species layer generic
  n = 2: 1 2 2 4
  n = 3: 1 2 1 2
  n = 4: 2 4 4 8
  n = 6: 1 2 2 4
Diamond (001) turn between terraces: 90 deg
Graphene lattice constant: 0.246 nm
Cu(100) surface lattice constant: 0.256 nm
Small nucleus: atoms, edge atoms: 24 12
Edge potential amplitude U: 0.30 eV
Temperature: 1300 K; kT: 0.1120 eV
Preferred angles (deg): 0.0, 30.0
Energy at 0 deg: -1.336 eV
Energy at 15 deg: -0.704 eV
Orientational energy range: 0.631 eV
Energy range over kT: 5.63
Thermal share (grid sum) within 5 deg of 0 or 30 deg: 0.865
Same share for random angles: 0.333
Share of the 0 deg family, flat surface: 0.500
Chance that neighbours disagree: 0.500
Step anisotropy of U along x: 10 %
  preferred angle with steps (deg): 0.0
  E(30 deg) - E(0 deg): 0.0958 eV
  share of the 0 deg family: 0.693
  chance that neighbours disagree: 0.426
Hot Cu(100) lattice constant: 0.2606 nm
  preferred angles (deg): 0.0, 30.0
  energy range: 0.674 eV
Second harmonic, relative size: 0.20
  positive sign, preferred angles (deg): 0.0, 30.0
  negative sign, preferred angles (deg): 0.0, 30.0
Large nucleus: atoms, edge atoms: 54 18
  preferred angles (deg): 0.0, 30.0
  range on angle grid: 1.608 eV
PASS
```
